# Lifetime of a crack under an exponential velocity law

## Premises and result

A borosilicate glass wafer is anodically bonded to silicon. A crack of depth $a(t)$ starts at the free face of the glass and grows toward the bond. The glass carries a tensile stress $s$ normal to the crack plane. The following premises define the model.

1. The stress intensity factor is $K = Y s\sqrt{a}$, where the geometry factor $Y>0$ is a constant. Any factor $\sqrt{\pi}$ is contained in $Y$.
2. The stress $s>0$ is constant in time.
3. The crack velocity is
$$v=\frac{da}{dt}=v_0\,e^{bK},\tag{1}$$
with constants $v_0>0$ and $b>0$, for every $K$ from the initial value $K_i$ to the critical value $K_c$.
4. The crack has depth $a_i>0$ at $t=0$, so $K_i=Ys\sqrt{a_i}$, and $K_i<K_c$. Failure is the first moment $t_f$ at which $K=K_c$. The depth at failure is $a_c=K_c^2/(Y^2s^2)$.

Under these premises the lifetime is
$$t_f=\frac{2}{v_0b^2Y^2s^2}\Big[(1+bK_i)\,e^{-bK_i}-(1+bK_c)\,e^{-bK_c}\Big].\tag{2}$$

With the abbreviations
$$g(x)=(1+x)\,e^{-x},\qquad \tau=\frac{2}{v_0b^2Y^2s^2},\qquad x_i=bK_i,\qquad x_c=bK_c,\tag{3}$$
this reads $t_f=\tau\,[g(x_i)-g(x_c)]$. The product $bK$ is a pure number. The product $b^2Y^2s^2$ is an inverse length, because $Y^2s^2=K^2/a$, so $\tau$ is a time.

The first derivation below sums the time spent on each element of crack length. The second follows the crack in time and finds a quantity that falls at a constant rate.

## First derivation: integration over crack length

**Time as a function of depth.** With $K=Ys\sqrt a$ inserted, the velocity depends on time through $a$ alone:
$$v(a)=v_0\,e^{bYs\sqrt a}.$$
It is positive and increases with $a$. The crack therefore advances at least as fast as $v(a_i)$, and it reaches $a_c$ no later than $(a_c-a_i)/v(a_i)$. Since $a(t)$ increases strictly, it has an inverse $t(a)$ with slope $dt/da=1/v(a)$. Integration from $a_i$ to $a_c$ gives
$$t_f=\frac{1}{v_0}\int_{a_i}^{a_c}e^{-bYs\sqrt a}\,da.\tag{4}$$

**Change of variable.** At constant $s$ and $Y$,
$$a=\frac{K^2}{Y^2s^2},\qquad da=\frac{2K\,dK}{Y^2s^2}.$$
The limits $a_i$ and $a_c$ become $K_i$ and $K_c$. Equation (4) turns into
$$t_f=\frac{2}{v_0Y^2s^2}\int_{K_i}^{K_c}K\,e^{-bK}\,dK.\tag{5}$$

The factor $K$ in the integrand comes from the square-root relation between $K$ and $a$: equal steps of $K$ correspond to longer steps of $a$ as $K$ rises.

**Integration by parts.** Differentiate the factor $K$ and integrate the exponential:
$$\int_{K_i}^{K_c}K e^{-bK}dK=\left[-\frac{K}{b}e^{-bK}\right]_{K_i}^{K_c}+\frac1b\int_{K_i}^{K_c}e^{-bK}dK.$$
The boundary term equals
$$\frac{K_ie^{-bK_i}-K_ce^{-bK_c}}{b},$$
and the remaining integral, with its factor $1/b$, equals
$$\frac{e^{-bK_i}-e^{-bK_c}}{b^2}.$$
Their sum is
$$\int_{K_i}^{K_c}K e^{-bK}dK=\frac{(1+bK_i)e^{-bK_i}-(1+bK_c)e^{-bK_c}}{b^2}.\tag{6}$$
Insertion of (6) into (5) yields (2).

**Limit of constant velocity.** For small $x$ the expansion $g(x)=1-x^2/2+x^3/3-\dots$ holds. As $b\to0$ the bracket in (2) tends to $b^2(K_c^2-K_i^2)/2$ to leading order, and
$$\lim_{b\to0}t_f=\frac{K_c^2-K_i^2}{v_0Y^2s^2}=\frac{a_c-a_i}{v_0}.$$
This is the time needed to cover the distance $a_c-a_i$ at the velocity $v_0$, which fixes the factor 2 in (2).

## Second derivation: a quantity that falls linearly in time

**Equation of motion for $K$.** The chain rule at constant $Y$ and $s$ gives
$$\frac{dK}{dt}=\frac{Ys}{2\sqrt a}\,\frac{da}{dt}=\frac{Y^2s^2}{2K}\,v_0e^{bK},$$
where $\sqrt a=K/(Ys)$ was used. With the constant $c=v_0Y^2s^2/2$ this is
$$\frac{dK}{dt}=\frac{c}{K}\,e^{bK}.\tag{7}$$

For $K_i\le K\le K_c$ the right side is at least $c\,e^{bK_i}/K_c$, which is positive. So $K$ rises steadily and reaches $K_c$ in a finite time.

**Two rates.** Take first the quantity $u=e^{-bK}$, which equals $v_0/v$. By (7) its rate is
$$\frac{du}{dt}=-b\,e^{-bK}\,\frac{dK}{dt}=-\frac{bc}{K}.\tag{8}$$
The exponential has dropped out, but a factor $1/K$ is left. A second quantity is needed whose rate contains the same factor with the opposite sign. Take $p=K e^{-bK}$. Its rate is
$$\frac{dp}{dt}=(1-bK)\,e^{-bK}\,\frac{dK}{dt}=\frac cK-bc.\tag{9}$$

**Elimination of $1/K$.** Multiply (9) by $b$ and add (8):
$$\frac{d}{dt}(u+bp)=-\frac{bc}{K}+\frac{bc}{K}-b^2c=-b^2c.\tag{10}$$
The combination $u+bp=(1+bK)e^{-bK}=g(bK)$ thus falls at a constant rate. From (3) and the definition of $c$, this rate is $b^2c=v_0b^2Y^2s^2/2=1/\tau$. Hence, at every time up to failure,
$$g\big(bK(t)\big)=g(bK_i)-\frac t\tau.\tag{11}$$

**Failure.** At $t=t_f$ the left side of (11) is $g(bK_c)$. Solving for the time gives
$$t_f=\tau\,\big[g(bK_i)-g(bK_c)\big],$$
which is (2).

**Crack depth at a given time.** The derivative $g'(x)=-x\,e^{-x}$ is negative for $x>0$. Each value of $g$ between $g(x_c)$ and $g(x_i)$ therefore belongs to one value of $K$ between $K_i$ and $K_c$. Equation (11) fixes $K(t)$, and the depth follows as $a(t)=K(t)^2/(Y^2s^2)$. The remaining life of a crack that has reached the value $K$ is $\tau\,[g(bK)-g(bK_c)]$.

## What each route assumes

**Shared premises.** Both routes use a constant $Y$, a constant $s$, the velocity law (1) on the whole interval from $K_i$ to $K_c$, and failure at $K_c$. Both divide by $b$, so the case $b=0$ is reached as a limit.

**First route.** The step to (4) requires that the velocity be positive and depend on the depth alone. This is where the constant stress enters first: with a stress $s(t)$ the velocity would depend on $a$ and on $t$ separately, and $1/v$ could not be integrated over $a$ without prior knowledge of $t(a)$. The constant stress and the constant $Y$ enter again in the change of variable.

The exponential form is used late. For any positive continuous law $v(K)$ the same steps give
$$t_f=\frac{2}{Y^2s^2}\int_{K_i}^{K_c}\frac{K}{v(K)}\,dK.\tag{12}$$
For a power law $v=AK^n$ with $A>0$ and $n\neq2$, equation (12) gives
$$t_f=\frac{2}{(n-2)AY^2s^2}\left(K_i^{2-n}-K_c^{2-n}\right).$$
The exponential law enters the first route when (12) is specialised to (5).

**Second route.** This route requires that $K(t)$ be differentiable and positive, because (7) contains $1/K$. The exponential law enters at the start: it makes the factor $e^{bK}$ cancel in (8) and (9). No integral over the crack length is taken; the integration in time is that of the constant rate in (10).

The constant stress enters through the chain rule. If $s$ varies differentiably in time, (7) gains the term $K\dot s/s$, where $\dot s=ds/dt$, and $c$ becomes a function of time. Since $dg(bK)/dK=-b^2Ke^{-bK}$, equation (10) is replaced by
$$\frac{d}{dt}g(bK)=-b^2c(t)-b^2K^2e^{-bK}\,\frac{\dot s}{s}.\tag{13}$$
The last term vanishes at constant stress. A rising stress makes $g$ fall faster than the term $-b^2c(t)$ alone would.

**Initial depth.** The first route also covers $a_i=0$, since the integrand in (4) stays finite there. The second route covers this case as the limit $K_i\to0$ of (2).

## A model glass wafer on silicon

The numbers in this section belong to a model wafer. The glass is 500 µm thick, and the initial crack depth is 20 µm. The constant stress is 50 MPa. The assumed parameters are:

- geometry factor $Y$ = 2;
- velocity prefactor $v_0$ = 10⁻²⁰ m/s;
- exponential coefficient $b$ = 40 MPa$^{-1}$ m$^{-1/2}$;
- critical stress intensity factor $K_c$ = 0.75 MPa m$^{1/2}$.

**Lifetime.** The initial stress intensity factor is $K_i$ = 0.447 MPa m$^{1/2}$. This gives $x_i$ = 17.9 and $x_c$ = 30. The time scale is $\tau$ = 1.25 × 10¹³ s, and (2) yields
$t_f$ = 4.02 × 10⁶ s, or 46.5 days.

The velocity rises from 5.87 × 10⁻¹³ m/s at $K_i$ to 1.07 × 10⁻⁷ m/s at $K_c$. Because the velocity increases throughout the growth, the lifetime must lie between the times for the distance $a_c-a_i$ at the final and at the initial velocity. These bounds are 339 s and 6.17 × 10⁷ s, and the calculated lifetime lies between them.

**Share of the upper limit.** If the term with $K_c$ in (2) is left out, the calculated lifetime rises by the fraction
$$\frac{g(x_c)}{g(x_i)-g(x_c)}.$$
In the model this fraction is 9.0 × 10⁻⁶. The lifetime is therefore set by the start of the growth.

**Depth at half the lifetime.** At $t=t_f/2$, equation (11) requires $g(bK)=[g(x_i)+g(x_c)]/2$. The root is $bK$ = 18.6, which corresponds to a depth of 21.7 µm. The depth at failure is 56.2 µm. The first half of the lifetime thus accounts for 4.60 % of the total growth.

**Dependence on stress.** Keep $a_i$ and $K_c$ fixed. Then $x_i$ is proportional to $s$, $x_c$ is constant, and $\tau$ is proportional to $1/s^2$. With $g'(x)=-xe^{-x}$, differentiation of $\ln t_f$ gives
$$-\frac{d\ln t_f}{d\ln s}=2+\frac{x_i^2e^{-x_i}}{g(x_i)-g(x_c)}.\tag{14}$$
The 2 comes from $\tau$. The second term comes from the higher initial velocity and the correspondingly changed start of the growth in $K$. For the model wafer at 50 MPa the right side of (14) is 18.9. To first order, a small fractional increase of the stress shortens the lifetime by this number times that fraction.

The table evaluates (2) at three stresses for the same initial depth and the same assumed parameters.

| $s$ (MPa) | $K_i$ (MPa m$^{1/2}$) | $a_c$ (µm) | $t_f$ (days) |
|---|---|---|---|
| 45 | 0.402 | 69.4 | 311 |
| 50 | 0.447 | 56.2 | 46.5 |
| 55 | 0.492 | 46.5 | 7.04 |

At all three stresses the depth at failure is smaller than the thickness of the glass, so the crack meets the failure condition before it reaches the bond. Between the lowest and the highest stress in the table the lifetime falls by a factor of 44.2.